# Electrostatic Decay Length of an Ideal Cylindrical Gate-All-Around Channel: test program

```python
"""
Result under test: in a depleted cylindrical channel of radius R whose surface is
held at the gate potential (no oxide), the disturbance from source and drain decays
along the axis with length lambda = R / j1, where j1 = 2.4048 is the first zero of J0.
Symbols: r, z = radial and axial position (nm); L = gate length (nm);
U_S, U_D = source and drain potentials measured from the channel surface (V);
N_A = acceptor density; phi = potential, with phi = 0 at r = R.
Independent road: finite-volume solutions that use no Bessel functions.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve
from scipy.special import j0, j1 as bessel_j1, jn_zeros, y0, y1

q, hbar, m0 = const.e, const.hbar, const.m_e
eps_si, eps_ox, eps_hk = 11.7, 3.9, 20.0
eps_abs = eps_si * const.epsilon_0
R, L, T = 4.0, 15.0, 300.0
U_S, V_high, V_low = 0.5, 0.7, 0.05
U_D, U_D_low = U_S + V_high, U_S + V_low
VT = const.k * T / q
zeros = jn_zeros(0, 60)
lam = R / zeros[0]


def radial_operator(layers):
    """Finite volumes for layers (thickness, cells, permittivity), zero at outer edge."""
    faces, eps = [0.0], []
    for thickness, cells, permittivity in layers:
        start = faces[-1]
        faces.extend(start + thickness * np.arange(1, cells + 1) / cells)
        eps.extend([permittivity] * cells)
    faces, eps = np.array(faces), np.array(eps)
    width = np.diff(faces)
    centre = 0.5 * (faces[1:] + faces[:-1])
    mass = eps * (faces[1:]**2 - faces[:-1]**2) / 2
    link = faces[1:-1] / (width[:-1] / (2 * eps[:-1]) + width[1:] / (2 * eps[1:]))
    diagonal = np.zeros(len(eps))
    diagonal[:-1] += link
    diagonal[1:] += link
    diagonal[-1] += 2 * faces[-1] * eps[-1] / width[-1]
    return centre, mass, diagonal, -link


def lowest_k(layers, angular=0):
    """Smallest axial decay constant (1/nm) from the discretized radial equation."""
    r, mass, diagonal, off = radial_operator(layers)
    main = diagonal / mass + angular**2 / r**2
    side = off / np.sqrt(mass[:-1] * mass[1:])
    value = eigh_tridiagonal(main, side, eigvals_only=True,
                             select='i', select_range=(0, 0))[0]
    return np.sqrt(value)


def solve_channel(length, source, drain, curvature=0.0, step=0.05):
    """Solve laplacian(phi) = curvature (V/nm^2) on a cylinder with phi(R) = 0."""
    nr, nz = round(R / step), round(length / step)
    r, mass, diagonal, off = radial_operator([(R, nr, 1.0)])
    radial = diags([off, diagonal, off], [-1, 0, 1])
    main = np.full(nz, 2 / step)
    main[[0, -1]] = 3 / step
    side = np.full(nz - 1, -1 / step)
    axial = diags([side, main, side], [-1, 0, 1])
    matrix = kron(step * identity(nz), radial) + kron(axial, diags(mass))
    rhs = -curvature * step * np.tile(mass, (nz, 1))
    rhs[0] += 2 / step * source * mass
    rhs[-1] += 2 / step * drain * mass
    phi = spsolve(matrix.tocsc(), rhs.ravel()).reshape(nz, nr)
    return r, (np.arange(nz) + 0.5) * step, phi


def oxide_decay_length(thickness, eps_ins):
    """Match potential and normal displacement at the semiconductor-insulator face."""
    outer = R + thickness

    def mismatch(k):
        value = j0(k * R) * y0(k * outer) - y0(k * R) * j0(k * outer)
        slope = -bessel_j1(k * R) * y0(k * outer) + y1(k * R) * j0(k * outer)
        return -eps_si * bessel_j1(k * R) * value - eps_ins * slope * j0(k * R)
    return 1 / brentq(mismatch, 1e-3 / R, zeros[0] / R)


# Radial eigenvalues: axial symmetry and the first angular mode.
k_fd = lowest_k([(R, 400, 1.0)])
k_fd_angular = lowest_k([(R, 400, 1.0)], angular=1)
assert abs(k_fd * lam - 1) < 1e-4
assert abs(k_fd_angular * R / jn_zeros(1, 1)[0] - 1) < 1e-3
assert k_fd_angular > k_fd

# Decay length read from a long two-dimensional solution.
_, z_long, phi_long = solve_channel(24.0, 1.0, 0.0)
axis_long = phi_long[:, 0]
u_a, u_b = np.exp(np.interp([10.0, 14.0], z_long, np.log(axis_long)))
lam_fd = 4.0 / np.log(u_a / u_b)
assert abs(lam_fd / lam - 1) < 2e-3

# Distance at which the second mode is one percent of the first on the axis.
flat = 2 / (zeros * bessel_j1(zeros))
z_one = R * np.log(100 * abs(flat[1] / flat[0])) / (zeros[1] - zeros[0])
ratio_one = np.interp(z_one, z_long, axis_long / (flat[0] * np.exp(-z_long / lam)))
assert abs(ratio_one - 0.99) < 0.002

# Full series with strong doping against the two-dimensional solution.
N_test = 5e18
curv = q * N_test * 1e6 / eps_abs * 1e-18
r, z, phi_doped = solve_channel(L, U_S, U_D, curv)
series = np.tile(-curv * (R**2 - r**2) / 4, (len(z), 1))
for zero, weight in zip(zeros, flat):
    k = zero / R
    shift = curv * R**2 / zero**2
    left = np.exp(-k * z) * -np.expm1(-2 * k * (L - z))
    right = np.exp(-k * (L - z)) * -np.expm1(-2 * k * z)
    profile = ((U_S + shift) * left + (U_D + shift) * right) / -np.expm1(-2 * k * L)
    series += weight * np.outer(profile, j0(k * r))
error = np.abs(series - phi_doped)
assert error[(z > 1) & (z < L - 1)].max() < 2e-3
assert error[len(z) // 2].max() < 2e-4

# Undoped example: potential minimum (barrier top), position, drain effect, gate coupling.
_, _, phi_unit = solve_channel(L, 1.0, 0.0)
g_source = phi_unit[:, 0]
g_drain = g_source[::-1]
axis = U_S * g_source + U_D * g_drain
axis_low = U_S * g_source + U_D_low * g_drain
decay = np.exp(-L / (2 * lam))
u_min = 2 * flat[0] * np.sqrt(U_S * U_D) * decay
u_low = 2 * flat[0] * np.sqrt(U_S * U_D_low) * decay
z_min = L / 2 - lam / 2 * np.log(U_D / U_S)
dibl = (u_min - u_low) / (V_high - V_low)
dibl_fd = (axis.min() - axis_low.min()) / (V_high - V_low)
loss = flat[0] * decay * (U_S + U_D) / np.sqrt(U_S * U_D)
top = np.argmin(axis)
loss_fd = g_source[top] + g_drain[top]
assert abs(u_min / axis.min() - 1) < 0.01
assert abs(z_min - z[top]) < 0.1
assert abs(dibl / dibl_fd - 1) < 0.02
assert abs(loss / loss_fd - 1) < 0.03
swing = VT * np.log(10) / (1 - loss)

# Parabolic radial profile: equation imposed on the axis, or variational quotient.
x = sp.symbols('x', positive=True)
parabola = 1 - x**2
laplacian = sp.simplify(sp.diff(x * sp.diff(parabola, x), x) / x)
k_axis = float(sp.sqrt((-laplacian / parabola).subs(x, 0)))
k_var = float(sp.sqrt(sp.integrate(x * sp.diff(parabola, x)**2, (x, 0, 1))
                      / sp.integrate(x * parabola**2, (x, 0, 1))))
assert k_axis < k_fd * R < k_var

# Insulator of finite thickness, checked by layered radial eigenvalues.
t_ox = 0.8
t_hk = t_ox * eps_hk / eps_ox
lam_ox = oxide_decay_length(t_ox, eps_ox)
lam_hk = oxide_decay_length(t_hk, eps_hk)
for thickness, eps_ins, value in [(t_ox, eps_ox, lam_ox), (t_hk, eps_hk, lam_hk)]:
    k_layer = lowest_k([(R, 400, eps_si), (thickness, 300, eps_ins)])
    assert abs(k_layer * value - 1) < 1e-3
t_thin = 0.01
first_order = eps_si / eps_ox * t_thin / zeros[0]
assert abs((oxide_decay_length(t_thin, eps_ox) - lam) / first_order - 1) < 0.02
lam_ox_linear = (R + eps_si / eps_ox * t_ox) / zeros[0]

# Sizes of neglected effects, using rough silicon masses and gap.
m_t, m_l, gap = 0.19, 0.92, 1.12
barrier = U_S - axis
height = barrier.max()
N_c = 12 * ((m_t**2 * m_l)**(1 / 3) * m0 * const.k * T
            / (2 * np.pi * hbar**2))**1.5 * 1e-6
n_top = N_c * np.exp(-height / VT)
n_screen = 4 * eps_abs * VT / (q * (R * 1e-9)**2) * 1e-6
z_spill = np.interp(VT * np.log(N_c / n_screen), barrier[:top + 1], z[:top + 1])
N_source = 1e20
w_source = np.sqrt(2 * eps_abs * U_S / (q * N_source * 1e6)) * 1e9
confine = hbar**2 * (zeros[0] / (R * 1e-9))**2 / (4 * m0 * q) * (1 / m_t + 1 / m_l)
average = (quad(lambda s: s * j0(zeros[0] * s)**3, 0, 1)[0]
           / quad(lambda s: s * j0(zeros[0] * s)**2, 0, 1)[0])
energy = np.linspace(0, height, 1500)
step_m = (z[1] - z[0]) * 1e-9
action = np.array([np.sqrt(2 * m_t * m0 * q * np.maximum(barrier - e, 0)).sum()
                   for e in energy]) * step_m / hbar
integrand = np.exp((height - energy) / VT) / (1 + np.exp(2 * action))
tunnel_ratio = np.trapezoid(integrand, energy) / VT if hasattr(np, 'trapezoid') \
    else np.trapz(integrand, energy) / VT
field_drain = (U_D - axis[-1]) / (L - z[-1]) * 10
window = U_D - axis.min() - gap
N_back = 1e17
dopants = np.pi * R**2 * L * N_back * 1e-21
T_hot = 358.0

print(f"first zero of J0: {zeros[0]:.4f}; second: {zeros[1]:.4f}")
print(f"first zero of J1 (angular mode): {jn_zeros(1, 1)[0]:.4f}")
print(f"k R from radial finite volumes: {k_fd * R:.4f}")
print(f"k R, angular mode, finite volumes: {k_fd_angular * R:.4f}")
print(f"radius R: {R:.1f} nm; gate length L: {L:.1f} nm; T: {T:.0f} K")
print(f"U_S: {U_S:.2f} V; U_D: {U_D:.2f} V; low-bias U_D: {U_D_low:.2f} V")
print(f"decay length R/j1: {lam:.4f} nm; ratio to R: {lam / R:.4f}")
print(f"decay length from 2D solution: {lam_fd:.4f} nm")
print(f"flat-contact amplitudes, modes 1 and 2: {flat[0]:.4f}, {flat[1]:.4f}")
print(f"distance for second mode at 1 percent: {z_one:.2f} nm")
print(f"doped test density: {N_test:.1e} cm^-3")
print(f"doped test radial bending, surface to axis: {curv * R**2 / 4 * 1e3:.1f} mV")
print(f"doped series error at mid-channel: {error[len(z)//2].max() * 1e3:.4f} mV")
print(f"L/lambda: {L / lam:.3f}; exp(-L/(2 lambda)): {decay:.5f}")
print(f"u_min formula: {u_min * 1e3:.2f} mV; 2D: {axis.min() * 1e3:.2f} mV")
print(f"minimum position formula: {z_min:.2f} nm; 2D: {z[top]:.2f} nm")
print(f"low-bias u_min formula: {u_low * 1e3:.2f} mV")
print(f"barrier height from 2D: {height:.4f} eV")
print(f"drain effect formula: {dibl * 1e3:.2f} mV/V; 2D: {dibl_fd * 1e3:.2f} mV/V")
print(f"gate coupling loss formula: {loss:.4f}; 2D: {loss_fd:.4f}")
print(f"subthreshold swing: {swing * 1e3:.2f} mV/decade")
print(f"ideal swing at {T:.0f} K: {VT * np.log(10) * 1e3:.2f} mV/decade")
print(f"parabola on axis: k R = {k_axis:.4f}; lambda = {R / k_axis:.4f} nm")
print(f"parabola variational: k R = {k_var:.4f}; lambda = {R / k_var:.4f} nm")
print(f"permittivities Si, SiO2, high-k: {eps_si}, {eps_ox}, {eps_hk}")
print(f"SiO2 {t_ox:.2f} nm: lambda = {lam_ox:.4f} nm")
print(f"SiO2 thin-layer formula: lambda = {lam_ox_linear:.4f} nm")
print(f"high-k {t_hk:.2f} nm: lambda = {lam_hk:.4f} nm")
print(f"exp(-L/(2 lambda)) with SiO2: {np.exp(-L / (2 * lam_ox)):.5f}")
print(f"exp(-L/(2 lambda)) with high-k: {np.exp(-L / (2 * lam_hk)):.5f}")
print(f"conduction-band density of states: {N_c:.2e} cm^-3")
print(f"electron density at barrier top, source Fermi level at band edge: {n_top:.2e} cm^-3")
print(f"density that bends potential by kT/q: {n_screen:.2e} cm^-3")
print(f"source spill-over distance, source Fermi level at band edge: {z_spill:.2f} nm")
print(f"source doping: {N_source:.1e} cm^-3; planar depletion: {w_source:.2f} nm")
print(f"masses m_t, m_l: {m_t}, {m_l} m0; gap: {gap} eV")
print(f"confinement energy upper bound: {confine * 1e3:.1f} meV")
print(f"subband average / axial value of first mode: {average:.4f}")
print(f"below-barrier / classical thermionic current, barrier on axis: {tunnel_ratio:.3f}")
print(f"axial field at drain, on axis: {field_drain:.2f} MV/cm")
print(f"band-to-band energy overlap, without confinement: {window * 1e3:.1f} meV")
print(f"mean dopants in channel at {N_back:.1e} cm^-3: {dopants:.3f}")
print(f"swing at {T_hot:.0f} K: {swing * T_hot / T * 1e3:.2f} mV/decade")
print("done: every assertion held")
```

Output:

```
first zero of J0: 2.4048; second: 5.5201
first zero of J1 (angular mode): 3.8317
k R from radial finite volumes: 2.4048
k R, angular mode, finite volumes: 3.8317
radius R: 4.0 nm; gate length L: 15.0 nm; T: 300 K
U_S: 0.50 V; U_D: 1.20 V; low-bias U_D: 0.55 V
decay length R/j1: 1.6633 nm; ratio to R: 0.4158
decay length from 2D solution: 1.6636 nm
flat-contact amplitudes, modes 1 and 2: 1.6020, -1.0648
distance for second mode at 1 percent: 5.39 nm
doped test density: 5.0e+18 cm^-3
doped test radial bending, surface to axis: 30.9 mV
doped series error at mid-channel: 0.0044 mV
L/lambda: 9.018; exp(-L/(2 lambda)): 0.01101
u_min formula: 27.32 mV; 2D: 27.26 mV
minimum position formula: 6.77 nm; 2D: 6.78 nm
low-bias u_min formula: 18.50 mV
barrier height from 2D: 0.4727 eV
drain effect formula: 13.58 mV/V; 2D: 13.54 mV/V
gate coupling loss formula: 0.0387; 2D: 0.0386
subthreshold swing: 61.92 mV/decade
ideal swing at 300 K: 59.53 mV/decade
parabola on axis: k R = 2.0000; lambda = 2.0000 nm
parabola variational: k R = 2.4495; lambda = 1.6330 nm
permittivities Si, SiO2, high-k: 11.7, 3.9, 20.0
SiO2 0.80 nm: lambda = 2.5961 nm
SiO2 thin-layer formula: lambda = 2.6613 nm
high-k 4.10 nm: lambda = 2.9868 nm
exp(-L/(2 lambda)) with SiO2: 0.05563
exp(-L/(2 lambda)) with high-k: 0.08119
conduction-band density of states: 2.74e+19 cm^-3
electron density at barrier top, source Fermi level at band edge: 3.14e+11 cm^-3
density that bends potential by kT/q: 4.18e+18 cm^-3
source spill-over distance, source Fermi level at band edge: 0.29 nm
source doping: 1.0e+20 cm^-3; planar depletion: 2.54 nm
masses m_t, m_l: 0.19, 0.92 m0; gap: 1.12 eV
confinement energy upper bound: 43.7 meV
subband average / axial value of first mode: 0.7232
below-barrier / classical thermionic current, barrier on axis: 0.542
axial field at drain, on axis: 3.98 MV/cm
band-to-band energy overlap, without confinement: 52.7 meV
mean dopants in channel at 1.0e+17 cm^-3: 0.075
swing at 358 K: 73.90 mV/decade
done: every assertion held
```
